# Finding the field in a polar quantum well from its redshift: test program

```python
"""
Result under test: for a polar quantum well in the triangular limit with thick
barriers, field = (emission redshift) / (e * increase of well width).
A redshift of 150 meV for 4 -> 5 nm then means 1.5 MV/cm.

Units inside: energy eV, length nm, field V/nm (1 V/nm = 10 MV/cm).
field_well : field magnitude in the well; the electron is pushed to +z
field_barrier : field in the barriers, same sign convention
Corner energy : level measured from the band edge at the carrier's own corner.
Material parameters are rough typical values for GaN / AlGaN (about 30 % Al).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
RYDBERG = const.value("Rydberg constant times hc in eV")
MV_PER_CM = 0.1                                              # V/nm

width_1, width_2 = 4.0, 5.0
redshift_seen = 0.150
mass_e, mass_h = 0.20, 1.00
offset_e, offset_h = 0.42, 0.18
kappa_well, kappa_barrier = 10.0, 9.5
gap = 3.5
monolayer = 0.26
DZ, PAD = 0.01, 12.0


def ground_state(mass, potential, step):
    kin = KINETIC / (mass * step**2)
    energy, vector = eigh_tridiagonal(
        2 * kin + potential, -kin * np.ones(len(potential) - 1),
        select="i", select_range=(0, 0))
    return energy[0], vector[:, 0]**2


def solve_well(width, field_well, field_barrier=0.0, hard=False,
               m_e=mass_e, m_h=mass_h):
    """Both carriers in one band diagram, origin at the well centre."""
    total = width if hard else width + 2 * PAD
    count = int(round(total / DZ))
    z = -total / 2 + DZ * np.arange(1, count)
    inside = np.clip(z, -width / 2, width / 2)
    tilt = -(field_well * inside + field_barrier * (z - inside))
    distance = np.abs(z) - width / 2
    # a node lying on an interface takes the mean of the two sides
    outside = np.where(distance > DZ / 4, 1.0,
                       np.where(distance < -DZ / 4, 0.0, 0.5))
    if hard:
        outside = np.zeros_like(z)
    e_e, dens_e = ground_state(m_e, tilt + offset_e * outside, DZ)
    e_h, dens_h = ground_state(m_h, -tilt + offset_h * outside, DZ)
    return {"sum": e_e + e_h, "e": e_e, "h": e_h, "inside": inside,
            "dens_e": dens_e, "dens_h": dens_h}


def redshift(field, w1=width_1, w2=width_2, **options):
    return (solve_well(w1, field, **options)["sum"]
            - solve_well(w2, field, **options)["sum"])


def radial_binding(distances, weights, reduced_mass):
    """Binding energy of the in-plane s state, carriers a distance apart in z."""
    step, count = 0.05, 1200
    rho = (np.arange(count) + 0.5) * step
    potential = np.zeros(count)
    for first in range(0, len(distances), 500):
        part = slice(first, first + 500)
        separation = np.sqrt(rho[:, None]**2 + distances[None, part]**2)
        potential -= COULOMB / kappa_well * ((1 / separation) @ weights[part])
    kin = KINETIC / (reduced_mass * step**2)
    edge = np.arange(1, count) * step
    off = -kin * edge / np.sqrt(rho[:-1] * rho[1:])
    energy = eigh_tridiagonal(2 * kin + potential, off, eigvals_only=True,
                              select="i", select_range=(0, 0))
    return -energy[0]


reduced = mass_e * mass_h / (mass_e + mass_h)


def exciton_binding(state):
    pair = np.convolve(state["dens_e"], state["dens_h"][::-1])
    lag = (np.arange(len(pair)) - (len(state["dens_e"]) - 1)) * DZ
    keep = pair > 1e-10
    return radial_binding(lag[keep], pair[keep] / pair[keep].sum(), reduced)


def redshift_with_exciton(field):
    first, second = solve_well(width_1, field), solve_well(width_2, field)
    return (first["sum"] - exciton_binding(first)
            - second["sum"] + exciton_binding(second))


def fields_formula(width, barrier, field_limit):
    well = field_limit / (1 + kappa_barrier / kappa_well * width / barrier)
    return well, -well * width / barrier


def fields_poisson(width, barrier, field_limit):
    """Gauss law on a grid, equal potential at the two barrier centres."""
    step = 0.5
    n_w, n_half = int(round(width / step)), int(round(barrier / 2 / step))
    eps = np.r_[np.full(n_half, kappa_barrier), np.full(n_w, kappa_well),
                np.full(n_half, kappa_barrier)]
    pol = np.r_[np.zeros(n_half), np.full(n_w, -kappa_well * field_limit),
                np.zeros(n_half)]
    matrix = (np.diag(eps[1:] + eps[:-1]) - np.diag(eps[1:-1], 1)
              - np.diag(eps[1:-1], -1))
    phi = np.r_[0, np.linalg.solve(matrix, -step * np.diff(pol)), 0]
    field = -np.diff(phi) / step
    return field[n_half + n_w // 2], field[0]


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


# Direct inference, through SI units
field_si = redshift_seen * const.e / (const.e * (width_2 - width_1) * 1e-9)
field = field_si * 1e-9
assert abs(field / MV_PER_CM - 1.5) < 1e-9

# Corner energies: numerical levels against Airy-function results
a1 = ai_zeros(1)[0][0]
slope_a1 = airy(a1)[1]
length_e = (KINETIC / (mass_e * field))**(1 / 3)
length_h = (KINETIC / (mass_h * field))**(1 / 3)
hard_e, hard_h = -a1 * field * length_e, -a1 * field * length_h
wide_hard = solve_well(8.0, field, hard=True)
assert abs(wide_hard["e"] + field * 4.0 - hard_e) < 1e-5
assert abs(wide_hard["h"] + field * 4.0 - hard_h) < 1e-5


def finite_corner(length, offset):
    v = offset / (field * length)
    def mismatch(eta):
        ai, aip = airy(-eta)[:2]
        return aip / ai - np.sqrt(v - eta)
    return field * length * brentq(mismatch, 1.02, min(v, -a1 - 1e-6))


soft_e = finite_corner(length_e, offset_e)
soft_h = finite_corner(length_h, offset_h)
wide_soft = solve_well(8.0, field)
assert abs(wide_soft["e"] + field * 4.0 - soft_e) < 5e-5
assert abs(wide_soft["h"] + field * 4.0 - soft_h) < 5e-5

# The slope rule in wide wells, with hard and with finite barriers
for hard in (True, False):
    assert abs(redshift(field, 8.0, 9.0, hard=hard) / field - 1) < 1e-4


# Far-wall correction for the electron between hard walls
def far_wall(width):
    t = width / length_e + a1
    ai, _, bi, _ = airy(t)
    return field * length_e * ai / (np.pi * slope_a1**2 * bi)


wall_numeric = [solve_well(w, field, hard=True)["e"] + field * w / 2 - hard_e
                for w in (width_1, width_2)]
assert abs(far_wall(width_1) / wall_numeric[0] - 1) < 0.20  # leading order only
assert abs(far_wall(width_2) / wall_numeric[1] - 1) < 0.05
assert wall_numeric[0] > wall_numeric[1] > 0

# The actual widths: forward redshift and inverted field in each model
shift_hard = redshift(field, hard=True)
shift_soft = redshift(field)
shift_exciton = redshift_with_exciton(field)
field_hard = brentq(lambda f: redshift(f, hard=True) - redshift_seen,
                    0.10, 0.20, xtol=1e-6)
field_soft = brentq(lambda f: redshift(f) - redshift_seen, 0.10, 0.20, xtol=1e-6)
field_exciton = brentq(lambda f: redshift_with_exciton(f) - redshift_seen,
                       0.10, 0.20, xtol=1e-6)
assert abs(field_hard / field - 1) < 0.05
assert abs(field_soft / field - 1) < 0.05
assert abs(field_exciton / field - 1) < 0.08

# Weak field: the rule must fail by overestimating the field
weak = 0.1 * MV_PER_CM
weak_inferred = redshift(weak) / (width_2 - width_1)
assert weak_inferred > 1.5 * weak

# Exciton solver against the two-dimensional Coulomb ground state
flat = radial_binding(np.array([0.0]), np.array([1.0]), reduced)
assert abs(flat / (4 * RYDBERG * reduced / kappa_well**2) - 1) < 0.01
state_1, state_2 = solve_well(width_1, field), solve_well(width_2, field)
bind_1, bind_2 = exciton_binding(state_1), exciton_binding(state_2)
assert bind_1 > bind_2 > 0

# Electron-hole separation gives the response of the emission to the field
separation = [np.sum(s["inside"] * (s["dens_e"] - s["dens_h"]))
              for s in (state_1, state_2)]
df = 1e-4
response = (solve_well(width_2, field + df)["sum"]
            - solve_well(width_2, field - df)["sum"]) / (2 * df)
assert abs(response + separation[1]) < 1e-3

# Finite barrier thickness
barrier = 50.0
thin = []
for w in (width_1, width_2):
    solved, formula = (fields_poisson(w, barrier, field),
                       fields_formula(w, barrier, field))
    assert np.allclose(solved, formula, rtol=1e-8, atol=1e-10)
    thin.append(solved)
ratio = kappa_barrier / kappa_well / barrier
drop_change = thin[1][0] * width_2 - thin[0][0] * width_1
drop_formula = field * (width_2 - width_1) / (
    (1 + ratio * width_1) * (1 + ratio * width_2))
assert abs(drop_change - drop_formula) < 1e-9


def redshift_barrier(thickness):
    return (solve_well(width_1, *fields_formula(width_1, thickness, field))["sum"]
            - solve_well(width_2, *fields_formula(width_2, thickness, field))["sum"])


shift_thin = redshift_barrier(barrier)
assert shift_thin < shift_soft
assert abs(redshift_barrier(1000.0) / shift_soft - 1) < 0.02

# Other neglected effects
density = 1e15                                                # m^-2
screen = const.e * density / (const.epsilon_0 * kappa_well) * 1e-9
charge = const.epsilon_0 * kappa_well * field_si              # C/m^2
depth_e, depth_h = offset_e - soft_e, offset_h - soft_h
thermal = const.k * 300 / const.e
assert field * width_2 < gap
assert depth_e > 0 and depth_h > 0

show("Narrow well width", width_1, "nm", 1)
show("Wide well width", width_2, "nm", 1)
show("Observed redshift", 1e3 * redshift_seen, "meV", 1)
show("Inferred field", field / MV_PER_CM, "MV/cm")
show("Inferred field, other unit", field, "V/nm")
show("Electron mass", mass_e, "m0", 2)
show("Hole mass", mass_h, "m0", 2)
show("Conduction-band offset", offset_e, "eV", 2)
show("Valence-band offset", offset_h, "eV", 2)
show("Relative permittivity, well", kappa_well, "(none)", 1)
show("Relative permittivity, barrier", kappa_barrier, "(none)", 1)
show("Gap of the well material", gap, "eV", 2)
show("First Airy zero", a1, "(none)", 4)
show("Electron Airy length", length_e, "nm")
show("Hole Airy length", length_h, "nm")
show("Electron turning point, hard corner", -a1 * length_e, "nm")
show("Hole turning point, hard corner", -a1 * length_h, "nm")
show("Electron corner energy, hard", 1e3 * hard_e, "meV", 1)
show("Hole corner energy, hard", 1e3 * hard_h, "meV", 1)
show("Electron corner energy, finite", 1e3 * soft_e, "meV", 1)
show("Hole corner energy, finite", 1e3 * soft_h, "meV", 1)
show("Far-wall shift 4 nm, numerical", 1e3 * wall_numeric[0], "meV", 2)
show("Far-wall shift 4 nm, formula", 1e3 * far_wall(width_1), "meV", 2)
show("Far-wall shift 5 nm, numerical", 1e3 * wall_numeric[1], "meV", 2)
show("Far-wall shift 5 nm, formula", 1e3 * far_wall(width_2), "meV", 2)
show("Redshift at 1.5 MV/cm, hard walls", 1e3 * shift_hard, "meV", 1)
show("Redshift at 1.5 MV/cm, finite walls", 1e3 * shift_soft, "meV", 1)
show("Redshift, finite walls + exciton", 1e3 * shift_exciton, "meV", 1)
show("Field for 150 meV, hard walls", field_hard / MV_PER_CM, "MV/cm")
show("Field for 150 meV, finite walls", field_soft / MV_PER_CM, "MV/cm")
show("Field for 150 meV, with exciton", field_exciton / MV_PER_CM, "MV/cm")
show("Exciton binding, 4 nm", 1e3 * bind_1, "meV", 1)
show("Exciton binding, 5 nm", 1e3 * bind_2, "meV", 1)
show("Emission energy, 4 nm", gap + state_1["sum"] - bind_1, "eV")
show("Emission energy, 5 nm", gap + state_2["sum"] - bind_2, "eV")
show("Weak-field test, true field", weak / MV_PER_CM, "MV/cm")
show("Weak-field test, inferred field", weak_inferred / MV_PER_CM, "MV/cm")
show("Finite barrier thickness", barrier, "nm", 0)
show("Well field, 4 nm, finite barrier", thin[0][0] / MV_PER_CM, "MV/cm")
show("Well field, 5 nm, finite barrier", thin[1][0] / MV_PER_CM, "MV/cm")
show("Change of drop, finite barrier", 1e3 * drop_change, "meV", 1)
show("Redshift, finite barrier, no exciton", 1e3 * shift_thin, "meV", 1)
show("Redshift, electron mass +10 %",
     1e3 * redshift(field, m_e=1.1 * mass_e), "meV", 1)
show("Redshift, hole mass doubled",
     1e3 * redshift(field, m_h=2 * mass_h), "meV", 1)
show("Electron-hole separation, 4 nm", separation[0], "nm", 2)
show("Electron-hole separation, 5 nm", separation[1], "nm", 2)
show("Screening field at 1e11 cm^-2", screen / MV_PER_CM, "MV/cm")
show("Blueshift if only 5 nm well holds it",
     1e3 * screen * separation[1], "meV", 1)
show("Polarization step for 1.5 MV/cm", charge * 100, "uC/cm2", 2)
show("One monolayer", monolayer, "nm", 2)
show("Field if width step is 1 ML larger",
     redshift_seen / (width_2 - width_1 + monolayer) / MV_PER_CM, "MV/cm", 2)
show("Field if width step is 1 ML smaller",
     redshift_seen / (width_2 - width_1 - monolayer) / MV_PER_CM, "MV/cm", 2)
show("Electron escape depth", 1e3 * depth_e, "meV", 0)
show("Hole escape depth", 1e3 * depth_h, "meV", 0)
show("Thermal energy at 300 K", 1e3 * thermal, "meV", 1)
show("Potential drop across 5 nm", field * width_2, "eV", 2)
print("every check passed")
```

It prints:

```
Narrow well width: 4.0 nm
Wide well width: 5.0 nm
Observed redshift: 150.0 meV
Inferred field: 1.500 MV/cm
Inferred field, other unit: 0.150 V/nm
Electron mass: 0.20 m0
Hole mass: 1.00 m0
Conduction-band offset: 0.42 eV
Valence-band offset: 0.18 eV
Relative permittivity, well: 10.0 (none)
Relative permittivity, barrier: 9.5 (none)
Gap of the well material: 3.50 eV
First Airy zero: -2.3381 (none)
Electron Airy length: 1.083 nm
Hole Airy length: 0.633 nm
Electron turning point, hard corner: 2.532 nm
Hole turning point, hard corner: 1.481 nm
Electron corner energy, hard: 379.8 meV
Hole corner energy, hard: 222.1 meV
Electron corner energy, finite: 266.0 meV
Hole corner energy, finite: 141.2 meV
Far-wall shift 4 nm, numerical: 6.05 meV
Far-wall shift 4 nm, formula: 5.60 meV
Far-wall shift 5 nm, numerical: 0.50 meV
Far-wall shift 5 nm, formula: 0.50 meV
Redshift at 1.5 MV/cm, hard walls: 155.5 meV
Redshift at 1.5 MV/cm, finite walls: 150.2 meV
Redshift, finite walls + exciton: 146.3 meV
Field for 150 meV, hard walls: 1.440 MV/cm
Field for 150 meV, finite walls: 1.498 MV/cm
Field for 150 meV, with exciton: 1.537 MV/cm
Exciton binding, 4 nm: 21.3 meV
Exciton binding, 5 nm: 17.4 meV
Emission energy, 4 nm: 3.286 eV
Emission energy, 5 nm: 3.140 eV
Weak-field test, true field: 0.100 MV/cm
Weak-field test, inferred field: 0.255 MV/cm
Finite barrier thickness: 50 nm
Well field, 4 nm, finite barrier: 1.394 MV/cm
Well field, 5 nm, finite barrier: 1.370 MV/cm
Change of drop, finite barrier: 127.3 meV
Redshift, finite barrier, no exciton: 130.4 meV
Redshift, electron mass +10 %: 150.1 meV
Redshift, hole mass doubled: 150.2 meV
Electron-hole separation, 4 nm: 2.74 nm
Electron-hole separation, 5 nm: 3.73 nm
Screening field at 1e11 cm^-2: 0.018 MV/cm
Blueshift if only 5 nm well holds it: 6.8 meV
Polarization step for 1.5 MV/cm: 1.33 uC/cm2
One monolayer: 0.26 nm
Field if width step is 1 ML larger: 1.19 MV/cm
Field if width step is 1 ML smaller: 2.03 MV/cm
Electron escape depth: 154 meV
Hole escape depth: 39 meV
Thermal energy at 300 K: 25.9 meV
Potential drop across 5 nm: 0.75 eV
every check passed
```
